**Hermitian squares from non-Hermitian factors: identity and field count**

The program treats two-electron integrals factored as $(pr|qs)=\sum_g L^g_{pr}(L^{g\dagger})_{qs}$, with $A_g=(L_g+L_g^\dagger)/2$ and $B_g=i(L_g-L_g^\dagger)/2$. It asserts that $H_2=\tfrac12\sum_g(\hat A_g^2+\hat B_g^2)-\tfrac12(\sum_g(A_g^2+B_g^2))^\wedge$ agrees with the interaction built from its definition on the full Fock space of three orbitals with spin, for four orbital sets and for one incomplete factor set. It also asserts that a factor needs two fields unless it is a phase times a Hermitian matrix, and that the compressed number of fields equals $\dim(\mathrm{span}\{L\}+\mathrm{span}\{L^\dagger\})$. For momentum orbitals on a ring, the output shows five factors, nine fields when they are treated one by one, and five after compression. For the one random set of generic complex orbitals drawn here, the corresponding numbers are 9, 16 and 9; the 16 depends on the draw and on the Cholesky pivots. With one factor removed from the ring, four factors remain but five Hermitian squares are needed for the identity on the full Fock space, and a one-body commutator term of 0.0164 hartree survives. Gaussian quadrature shows a propagator error that falls by a factor of 3.86 when the time step $\tau$ is halved, and agreement between eight and four fields to $1.7\times10^{-8}$ at $\tau=0.20$ hartree$^{-1}$.

## Numerical verification

```python
"""
Result under test: for two-electron integrals (pr|qs) = sum_g L_g[p,r] L_g^dagger[q,s],
  H2 = 1/2 sum_g (A_g^2 + B_g^2) - 1/2 onebody( sum_g (A_g A_g + B_g B_g) ),
  A_g = (L_g + L_g^dagger)/2,  B_g = i (L_g - L_g^dagger)/2,
where squares in the first sum are squares of many-electron operators.
A factor needs two real auxiliary fields unless it is a phase times a Hermitian
matrix.  For an identity on the full Fock space, the least number of
Hermitian squares for the whole set is the dimension
of span{L} + span{L^dagger}; it equals the number of independent factors when the
set is complete (exchange symmetric).
Symbols: v_Q Fourier coefficient of the ring interaction, tau imaginary time step.
Energies in hartree, lengths in bohr, tau in 1/hartree.
"""
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.constants import physical_constants

hartree_in_ev = physical_constants["Hartree energy in eV"][0]
radius, softening = 2.0, 1.0
n_orb = 3
n_grid = 96
theta = 2 * np.pi * np.arange(n_grid) / n_grid
d_theta = 2 * np.pi / n_grid


def interaction(angle):
    return 1 / np.sqrt(softening**2 + 4 * radius**2 * np.sin(angle / 2)**2)


kernel = interaction(theta[:, None] - theta[None, :])


def dagger(matrix):
    return matrix.conj().T


def integrals(orbitals):
    """(pr|qs) by double quadrature over the ring."""
    pair = np.einsum("px,rx->prx", orbitals.conj(), orbitals) * d_theta
    half = np.einsum("prx,xy->pry", pair, kernel)
    return np.einsum("pry,qsy->prqs", half, pair)


def supermatrix(eri):
    """Hermitian matrix with row (pr) and column (sq)."""
    return eri.transpose(0, 1, 3, 2).reshape(n_orb**2, n_orb**2)


def cholesky_factors(matrix):
    residual = matrix.astype(complex)
    factors = []
    for _ in range(len(matrix)):
        pivot = int(np.argmax(residual.diagonal().real))
        size = residual[pivot, pivot].real
        if size < 1e-10:
            break
        column = residual[:, pivot] / np.sqrt(size)
        residual = residual - np.outer(column, column.conj())
        factors.append(column.reshape(n_orb, n_orb))
    return factors


def tensor_from_factors(factors):
    return sum(np.einsum("pr,qs->prqs", f, dagger(f)) for f in factors)


def hermitian_parts(factors):
    parts = []
    for f in factors:
        parts += [(f + dagger(f)) / 2, 1j * (f - dagger(f)) / 2]
    return parts


def real_rows(matrices):
    flat = np.array(matrices).reshape(len(matrices), -1)
    return np.hstack([flat.real, flat.imag])


def real_rank(matrices):
    rows = real_rows(matrices)
    return int(np.linalg.matrix_rank(rows, tol=1e-7 * np.linalg.norm(rows)))


def compress(matrices):
    """Fewest Hermitian matrices with the same sum of products h[p,r] h[q,s]."""
    _, sing, vt = np.linalg.svd(real_rows(matrices), full_matrices=False)
    keep = sing > 1e-7 * np.linalg.norm(sing)
    rows = sing[keep, None] * vt[keep]
    half = n_orb**2
    return [(r[:half] + 1j * r[half:]).reshape(n_orb, n_orb) for r in rows]


def fields_one_by_one(factors):
    return sum(real_rank(hermitian_parts([f])) for f in factors)


def fields_by_trace(factors):
    """One field if |Tr L L| = Tr L L^dagger, two otherwise."""
    count = 0
    for f in factors:
        ratio = abs(np.trace(f @ f)) / np.trace(f @ dagger(f)).real
        count += 1 if ratio > 1 - 1e-9 else 2
    return count


def span_dimension(factors):
    flat = np.array([f.ravel() for f in factors]
                    + [dagger(f).ravel() for f in factors])
    return int(np.linalg.matrix_rank(flat, tol=1e-7 * np.linalg.norm(flat)))


# Many-electron operators on the full Fock space of six spin orbitals
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for mode in range(2 * n_orb):
    op = np.eye(1)
    for site in range(2 * n_orb):
        local = parity if site < mode else lower if site == mode else np.eye(2)
        op = np.kron(op, local)
    annihilate.append(op)
create = [op.T for op in annihilate]


def one_body(matrix):
    total = np.zeros((4**n_orb, 4**n_orb), complex)
    for shift in (0, n_orb):
        for p in range(n_orb):
            for r in range(n_orb):
                total += matrix[p, r] * create[p + shift] @ annihilate[r + shift]
    return total


def two_body(eri):
    """1/2 sum (pr|qs) c+_p c+_q c_s c_r, both spins, from the definition."""
    total = np.zeros((4**n_orb, 4**n_orb), complex)
    for p, r, q, s in np.ndindex(*eri.shape):
        for s1 in (0, n_orb):
            for s2 in (0, n_orb):
                string = (create[p + s1] @ create[q + s2]
                          @ annihilate[s + s2] @ annihilate[r + s1])
                total += 0.5 * eri[p, r, q, s] * string
    return total


def square_part(hermitian):
    ops = [one_body(h) for h in hermitian]
    return 0.5 * sum(op @ op for op in ops)


def correction_part(hermitian):
    return -0.5 * one_body(sum(h @ h for h in hermitian))


def commutator_sum(factors):
    return sum(f @ dagger(f) - dagger(f) @ f for f in factors)


# Ring orbitals with momentum -1, 0, 1
momenta = np.array([-1, 0, 1])
ring_orbitals = np.exp(1j * np.outer(momenta, theta)) / np.sqrt(2 * np.pi)
ring_eri = integrals(ring_orbitals)
v = [quad(lambda t: interaction(t) * np.cos(Q * t), 0, np.pi,
          epsabs=1e-12, epsrel=1e-12)[0] / np.pi for Q in range(3)]
ring_factor = {}
for Q in range(-2, 3):
    hop = (momenta[:, None] - momenta[None, :] == Q).astype(complex)
    ring_factor[Q] = np.sqrt(v[abs(Q)]) * hop
ring_all = [ring_factor[Q] for Q in range(-2, 3)]
assert np.allclose(tensor_from_factors(ring_all), ring_eri, atol=1e-10)

print("radius %.1f bohr, softening %.1f bohr" % (radius, softening))
for Q in range(3):
    print("v_%d = %.6f hartree" % (Q, v[Q]))

# Three more orbital sets built from Fourier functions up to momentum 3
rng = np.random.default_rng(7)
fourier = np.exp(1j * np.outer(np.arange(-3, 4), theta)) / np.sqrt(2 * np.pi)
real_functions = [np.ones(n_grid) / np.sqrt(2 * np.pi)]
for k in range(1, 4):
    real_functions += [np.cos(k * theta) / np.sqrt(np.pi),
                       np.sin(k * theta) / np.sqrt(np.pi)]
real_mix = np.linalg.qr(rng.normal(size=(7, n_orb)))[0]
real_orbitals = real_mix.T @ np.array(real_functions)
rotation = np.linalg.qr(rng.normal(size=(n_orb, n_orb))
                        + 1j * rng.normal(size=(n_orb, n_orb)))[0]
rotated_orbitals = rotation.T @ real_orbitals
complex_mix = np.linalg.qr(rng.normal(size=(7, n_orb))
                           + 1j * rng.normal(size=(7, n_orb)))[0]
complex_orbitals = complex_mix.T @ fourier

orbital_sets = {"ring momentum": ring_orbitals, "real": real_orbitals,
                "real, rotated": rotated_orbitals,
                "generic complex": complex_orbitals}
ranks, naive_counts, factor_sets = {}, {}, {}
print("orbital set: factors R, fields one by one, fields after compression")
for name, orbitals in orbital_sets.items():
    overlap = orbitals.conj() @ orbitals.T * d_theta
    assert np.allclose(overlap, np.eye(n_orb), atol=1e-12)
    eri = integrals(orbitals)
    matrix = supermatrix(eri)
    rank = int(np.linalg.matrix_rank(matrix, tol=1e-10, hermitian=True))
    factors = cholesky_factors(matrix)
    parts = hermitian_parts(factors)
    small = compress(parts)
    naive = fields_one_by_one(factors)
    assert len(factors) == rank
    assert naive == fields_by_trace(factors)
    assert len(small) == rank == span_dimension(factors)
    assert all(np.allclose(h, dagger(h), atol=1e-10) for h in parts + small)
    assert np.abs(commutator_sum(factors)).max() < 1e-9
    reference = two_body(eri)
    for hermitian in (parts, small):
        rebuilt = square_part(hermitian) + correction_part(hermitian)
        assert np.abs(rebuilt - reference).max() < 1e-9
    ranks[name], naive_counts[name], factor_sets[name] = rank, naive, factors
    print("  %s: %d, %d, %d" % (name, rank, naive, len(small)))
assert naive_counts["real"] == ranks["real"] == ranks["real, rotated"]
assert naive_counts["real, rotated"] > ranks["real, rotated"]
assert ranks["generic complex"] > n_orb * (n_orb + 1) // 2

# Factors carried over from real orbitals stay Hermitian after the rotation
carried = [dagger(rotation) @ f @ rotation for f in factor_sets["real"]]
assert np.allclose(tensor_from_factors(carried), integrals(rotated_orbitals),
                   atol=1e-9)
assert fields_one_by_one(carried) == len(carried)
print("rotated set, factors carried over: %d fields" % fields_one_by_one(carried))

# A phase makes both parts nonzero but still costs only one field
phased = np.exp(0.7j) * ring_factor[0]
phased_parts = hermitian_parts([phased])
assert min(np.linalg.norm(h) for h in phased_parts) > 0.1
assert fields_one_by_one([phased]) == 1

# Incomplete set: the partner with Q = -2 is missing
cut = [ring_factor[Q] for Q in range(-1, 3)]
cut_eri = tensor_from_factors(cut)
cut_parts = hermitian_parts(cut)
cut_reference = two_body(cut_eri)
cut_rebuilt = square_part(cut_parts) + correction_part(cut_parts)
assert np.abs(cut_rebuilt - cut_reference).max() < 1e-10
mixed = square_part(cut_parts) - 0.5 * one_body(sum(f @ dagger(f) for f in cut))
leftover = commutator_sum(cut) / 4
assert np.abs(cut_reference - mixed - one_body(leftover)).max() < 1e-10
assert np.abs(leftover).max() > 1e-3
symmetrized = (cut_eri + cut_eri.transpose(2, 3, 0, 1)) / 2
cut_minimum = int(np.linalg.matrix_rank(supermatrix(symmetrized), tol=1e-10,
                                        hermitian=True))
assert cut_minimum == len(compress(cut_parts)) == span_dimension(cut)
print("without Q=-2: %d factors, at least %d fields on full Fock space" % (len(cut), cut_minimum))
print("one-body term (1/4)sum[L,L+], k=-1,0,1: %.6f %.6f %.6f hartree"
      % tuple(leftover.diagonal().real))
single = [ring_factor[1]]
assert len(compress(hermitian_parts(single))) == span_dimension(single) == 2
print("Q=+1 alone: %d factor, %d fields" % (len(single), span_dimension(single)))

# Two electrons of opposite spin in the orbital k = 0
vacuum = np.zeros(4**n_orb)
vacuum[0] = 1
state = create[1] @ create[1 + n_orb] @ vacuum
ring_parts = hermitian_parts(ring_all)
squares = (state @ square_part(ring_parts) @ state).real
correction = (state @ correction_part(ring_parts) @ state).real
energy = squares + correction
assert abs(energy - v[0]) < 1e-10
print("k=0 pair, squares: %.6f hartree" % squares)
print("k=0 pair, one-body correction: %.6f hartree" % correction)
print("k=0 pair, interaction energy: %.6f hartree = %.4f eV"
      % (energy, energy * hartree_in_ev))


# Gaussian averages for one up and one down electron
def pair_operator(matrix):
    return np.kron(matrix, np.eye(n_orb)) + np.kron(np.eye(n_orb), matrix)


def field_average(hermitian, tau, nodes):
    """Average of exp(i sqrt(tau) sum x_k H_k) over independent normal x_k."""
    points, weights = np.polynomial.hermite_e.hermegauss(nodes)
    weights = weights / weights.sum()
    count = len(hermitian)
    x = np.array(np.meshgrid(*[points] * count, indexing="ij"))
    w = np.array(np.meshgrid(*[weights] * count, indexing="ij"))
    x = x.reshape(count, -1).T
    w = w.reshape(count, -1).prod(axis=0)
    generators = np.tensordot(x, np.array(hermitian), axes=1)
    values, vectors = np.linalg.eigh(generators)
    phases = np.exp(1j * np.sqrt(tau) * values)
    step = (vectors * phases[:, None, :]) @ vectors.conj().transpose(0, 2, 1)
    flat = step.reshape(len(step), -1)
    summed = ((flat * w[:, None]).T @ flat).reshape([n_orb] * 4)
    return summed.transpose(0, 2, 1, 3).reshape(n_orb**2, n_orb**2)


def target(hermitian, tau):
    ops = [pair_operator(h) for h in hermitian]
    return expm(-0.5 * tau * sum(op @ op for op in ops))


eight = hermitian_parts([ring_factor[Q] for Q in (-2, -1, 1, 2)])
four = [np.sqrt(2) * h for h in hermitian_parts([ring_factor[1], ring_factor[2]])]
steps = (0.2, 0.1)
errors = []
for tau in steps:
    error = np.linalg.norm(field_average(four, tau, 9) - target(eight, tau), 2)
    errors.append(error)
    print("tau %.2f /hartree: propagator error %.3e" % (tau, error))
assert 3.5 < errors[0] / errors[1] < 4.5
print("error ratio on halving tau: %.3f" % (errors[0] / errors[1]))
difference = np.linalg.norm(field_average(eight, steps[0], 4)
                            - field_average(four, steps[0], 9), 2)
assert difference < 1e-6 and difference < 0.02 * errors[0]
print("8 fields against 4 fields, tau %.2f: %.1e" % (steps[0], difference))

# One real field coupled directly to a non-Hermitian factor gives L^2
tau = steps[0]
L_pair = pair_operator(ring_factor[1])
points, weights = np.polynomial.hermite_e.hermegauss(12)
weights = weights / weights.sum()
direct = sum(w * expm(1j * np.sqrt(tau) * x * L_pair)
             for x, w in zip(points, weights))
assert np.allclose(direct, expm(-0.5 * tau * L_pair @ L_pair), atol=1e-12)
miss = np.linalg.norm(direct - target(hermitian_parts(single), tau), 2)
assert miss > 10 * errors[0]
print("one field on L_1, tau %.2f: distance from target %.4f" % (tau, miss))

print("tests ok")
```

Output:

```
radius 2.0 bohr, softening 1.0 bohr
v_0 = 0.436998 hartree
v_1 = 0.140914 hartree
v_2 = 0.065705 hartree
orbital set: factors R, fields one by one, fields after compression
  ring momentum: 5, 9, 5
  real: 6, 6, 6
  real, rotated: 6, 10, 6
  generic complex: 9, 16, 9
rotated set, factors carried over: 6 fields
without Q=-2: 4 factors, at least 5 fields on full Fock space
one-body term (1/4)sum[L,L+], k=-1,0,1: -0.016426 0.000000 0.016426 hartree
Q=+1 alone: 1 factor, 2 fields
k=0 pair, squares: 1.155824 hartree
k=0 pair, one-body correction: -0.718826 hartree
k=0 pair, interaction energy: 0.436998 hartree = 11.8913 eV
tau 0.20 /hartree: propagator error 7.078e-04
tau 0.10 /hartree: propagator error 1.833e-04
error ratio on halving tau: 3.863
8 fields against 4 fields, tau 0.20: 1.7e-08
one field on L_1, tau 0.20: distance from target 0.0619
tests ok
```
